# Thermoreflectance signals from transfer matrices and an accelerated pulse sum

## What symmetry and scaling fix

In time-domain thermoreflectance a modulated train of pump pulses heats a metal film, and a delayed probe pulse reads its surface temperature. The sample is modelled as a film (thickness $d$, conductivity $k_1$, heat capacity per volume $C_1$) on a half-space ($\kappa$, $C$), with interface conductance $G$. Fourier's law is assumed, with temperature-independent properties.

Three symmetries fix the form of the signal. Rotation and translation in the plane make Hankel components independent. Time-invariance of the sample makes frequencies independent. The pulse train is invariant only under shifts by its period $T$, up to the modulation phase, so the modulation frequency $\omega_0$ is joined by $\omega_0+m\omega_s$, with $\omega_s=2\pi/T$ and integer $m$. If $H(\omega)$ is the temperature response in K/W, the signal per pulse energy, in K/J, must be a sum of terms $H(\omega_0+m\omega_s)/T$ with phases set by the delay $\tau$.

There is also a scaling law. Multiply $k_1,C_1,G,\kappa,C$ by one factor $\lambda$. For the same absorbed power the heat equation is then solved by the old temperature divided by $\lambda$. The ratio $R=-\mathrm{Re}V/\mathrm{Im}V$ of the signal $V$ is unchanged, so

$$S_{k_1}+S_{C_1}+S_G+S_\kappa+S_C=0,\qquad S_x=\frac{\partial\ln R}{\partial\ln x}.$$

Ratio data alone therefore cannot determine all five parameters; at least one must be supplied.

## Response of the layers

Time dependence is $e^{pt}$ with $p=i\omega$; $z$ points down. With $\theta(k,z)=\int_0^\infty rJ_0(kr)\,T(r,z)\,dr$, where $T(r,z)$ is temperature, the heat equation in a layer of conductivity $\kappa$ becomes

$$\partial_z^2\theta=q^2\theta,\qquad q^2=k^2+pC/\kappa,\qquad f=-\kappa\,\partial_z\theta .$$

Let $u$ be height above the layer's bottom. Then $\theta=\theta_b\cosh qu+B\sinh qu$. Since $u$ runs against $z$, $f=+\kappa\,\partial_u\theta$, and matching $f_b$ at $u=0$ gives $B=f_b/(\kappa q)$. At the top,

$$\begin{pmatrix}\theta\\f\end{pmatrix}_{top}=\begin{pmatrix}\cosh qd&\sinh(qd)/(\kappa q)\\ \kappa q\sinh qd&\cosh qd\end{pmatrix}\begin{pmatrix}\theta\\f\end{pmatrix}_{b}.$$

At the interface $f$ is continuous and equals $G$ times the temperature drop, which gives the matrix $\begin{pmatrix}1&1/G\\0&1\end{pmatrix}$. Both matrices have determinant one. In the half-space the decaying solution $e^{-qz}$ has $f=Y\theta$, $Y=\kappa q$. More layers mean more matrices. For an anisotropic layer, use $q^2=(\kappa_rk^2+pC)/\kappa_z$ and replace $\kappa q$ by $\kappa_zq$.

For one film set $Z_b=1/G+1/Y$, $q_1^2=k^2+pC_1/k_1$, $y_1=k_1q_1$ and $E=e^{-2q_1d}$. Multiplying numerator and denominator by $2e^{-q_1d}$ removes growing exponentials:

$$Z=\frac{\theta}{f}\bigg|_{top}=\frac{(1+E)Z_b+(1-E)/y_1}{F},\qquad F=(1-E)y_1Z_b+1+E .$$

The pump of $1/e^2$ radius $w_0$ has the profile $(2/\pi w_0^2)e^{-2r^2/w_0^2}$ per unit power. Expanding $J_0$ in powers of $r$ and integrating term by term gives $\int_0^\infty re^{-ar^2}J_0(kr)dr=e^{-k^2/4a}/(2a)$. With $a=2/w_0^2$ the pump transform is $e^{-k^2w_0^2/8}/(2\pi)$. Averaging $J_0(kr)$ over the probe, with area element $2\pi r\,dr$, gives $e^{-k^2w_1^2/8}$. With $W^2=w_0^2+w_1^2$ and $v=k^2W^2/8$, so that $k\,dk=4\,dv/W^2$,

$$H=\frac1{2\pi}\int_0^\infty kZe^{-k^2W^2/8}dk=\frac{2}{\pi W^2}\int_0^\infty e^{-v}Z\,dv .$$

This suits Gauss–Laguerre quadrature. The rule degrades as $\omega\to0$, where $Z\propto v^{-1/2}$ near $v=0$. For a uniform half-space at 0.3 MHz, a direct spatial integral over the Green function agrees with the 24-node value of $H$ to a relative $4\times10^{-7}$; at lower frequencies more nodes are needed for this accuracy.

## Pulse accumulation and lock-in phase

Let $h(t)$ be the temperature after a unit energy pulse, so $H(\omega)=\int_0^\infty h(t)e^{-i\omega t}dt$. The modulated part of pulse $n$ has energy $Qe^{i\omega_0nT}$. At the probe time $nT+\tau$, $0<\tau<T$, the temperature is $Q\sum_{j\ge0}h(\tau+jT)e^{i\omega_0(n-j)T}$. Referring the phase to the modulation at the probe instant means multiplying by $e^{-i\omega_0(nT+\tau)}$. Dividing by $Q$,

$$V(\tau)=\sum_{j\ge0}h(\tau+jT)e^{-i\omega_0(\tau+jT)}.$$

The right side, extended with period $T$, has Fourier coefficients

$$\frac1T\int_0^\infty h(t)e^{-i(\omega_0+m\omega_s)t}dt=\frac{H(\omega_0+m\omega_s)}T ,$$

because the integrals over successive periods join into one. Hence

$$V(\tau)=\frac1T\sum_{m=-\infty}^{\infty}H(\omega_0+m\omega_s)\,z^m,\qquad z=e^{i\omega_s\tau}.$$

If the reference phase is instead tied to the pump pulse, the signal is $e^{i\omega_0\tau}V$. This rotation mixes the two channels and changes $R$, so the convention must match the instrument. I take $0<\omega_0<\omega_s/2$, which keeps the sampled sidebands at $\pm\omega_0$ distinct.

## Why truncation is poor

At high frequency $E\to0$ and $Z\to1/\sqrt{i\omega C_1k_1}$, so the terms fall as $|m|^{-1/2}$ and the series converges only through its phases. With $\Delta a_m=a_{m+1}-a_m$, subtracting $z$ times a tail from itself gives

$$(1-z)\sum_{m\ge N}a_mz^m=a_Nz^N+\sum_{m\ge N}\Delta a_m\,z^{m+1}.$$

The leading truncation error per side is therefore $a_Nz^N/(1-z)$, falling only as $N^{-1/2}$.

Damping the terms by $e^{-(m\omega_s\sigma)^2/2}$ convolves $V$ with a normalized Gaussian of width $\sigma$ in delay. The linear Taylor term averages to zero, leaving a bias $\sigma^2V''/2$ at leading order. This requires $\sigma$ small against $\tau$, $T-\tau$ and the scale on which $V$ varies. At this order, a tenfold smaller bias needs $\sqrt{10}$ times as many terms if the Gaussian factor is cut off at the same value.

## Strided Euler transform

For $\mathcal S[a]=\sum_{n\ge0}a_nw^n$ the same subtraction reads $\mathcal S[a]=a_0/(1-w)+\frac{w}{1-w}\mathcal S[\Delta a]$. Repeating it $P$ times,

$$\mathcal S[a]=\sum_{\ell=0}^{P-1}\frac{w^\ell\,\Delta^\ell a_0}{(1-w)^{\ell+1}}+\Big(\frac{w}{1-w}\Big)^P\mathcal S[\Delta^Pa].$$

With $w=z$ and short delay, $|1-z|$ is small. A $P$th difference can amplify rounding by $2^P$, and the denominators amplify it further.

With $w=z$ one must therefore stop at a modest order $P$, whose best value depends on the delay and on $N$. High orders become safe if the tail is split into $L$ residue classes, $m=N+r+nL$:

$$\sum_{m\ge N}a_mz^m=z^N\sum_{r=0}^{L-1}z^r\sum_{n\ge0}a_{N+r+nL}\,w^n,\qquad w=z^L .$$

Choose $L$ as the integer nearest $s=T/(2\min(\tau,T-\tau))\ge1$. Then $w$ has phase $\pm\pi L/s$ up to a multiple of $2\pi$, with $2/3\le L/s\le4/3$. Thus $|1-w|=2|\sin(\pi L/2s)|\ge\sqrt3$. At short delay $L/s$ is close to one, so $w$ is close to $-1$ and the powers $w^n$ nearly alternate in sign.

```
signal(tau):
  L = max(1, round(T/(2*min(tau, T-tau))));  N = b*L
  z = exp(i*ws*tau)
  up[m]   = H(w0 + m*ws)        m = 0 .. (b+P)*L-1
  down[m] = H(w0 - (m+1)*ws)    same range
  return (S(up, z) + conj(z)*S(down, conj(z)))/T

S(a, z):
  w = z^L;  sum = sum over m<N of a[m]*z^m
  for r = 0 .. L-1:
    c[n] = a[N+r+n*L],  n = 0 .. P-1
    for l = 0 .. P-1:
      sum += z^(N+r) * w^l * (l-th difference of c at 0)/(1-w)^(l+1)
  return sum
```

The cost is $2(b+P)L$ frequencies times the number of Laguerre nodes, growing as $1/\tau$ at short delay. Arrays of $H$ can be shared between delays.

## A rigorous remainder bound

Heat conduction is symmetric and dissipative. After rescaling temperature by the square root of heat capacity, each Hankel component evolves under a self-adjoint, non-negative operator. Heating and reading the same plane then gives squared mode amplitudes, and the spot weight is positive. Hence

$$h(t)=\int\rho(s)e^{-st}ds,\qquad H(\omega)=\int\frac{\rho(s)\,ds}{s+i\omega},\qquad\rho\ge0 .$$

For $x_j=c+(n+j)\delta$, one difference of $1/(x_0\cdots x_{\ell-1})$ is $(x_0-x_\ell)/(x_0\cdots x_\ell)=-\ell\delta/(x_0\cdots x_\ell)$. By induction

$$\Delta^P\frac1{c+n\delta}=\frac{(-1)^PP!\,\delta^P}{\prod_{j=0}^P[c+(n+j)\delta]} .$$

On the positive side $\delta=iL\omega_s$ and $c=s+i\omega$. For $j\ge1$ drop $s$ from the moduli, which makes the factors smaller and the bound larger. For $j=0$ use $|s+i\omega|\le s+\omega$:

$$\int\frac{\rho\,ds}{|s+i\omega|}\le\int\rho\,\frac{s+\omega}{s^2+\omega^2}ds=\mathrm{Re}H-\mathrm{Im}H\le\sqrt2\,|H(\omega)| .$$

The left side decreases with $\omega$, so its value at the first tail frequency $\omega_N$ serves for all later ones. Let $\beta=|\omega_N|/(L\omega_s)$. For $P\ge2$ the sum over $n$ telescopes:

$$\sum_{n\ge0}\frac1{\prod_{j=1}^P(\beta+n+j)}=\frac1{(P-1)\prod_{j=1}^{P-1}(\beta+j)} .$$

Adding the $L$ classes, the remainder of each side, before division by $T$, obeys

$$|\mathcal R|\le\frac{\sqrt2\,|H(\omega_N)|\,L\,P!}{(P-1)\,|1-w|^P\prod_{j=1}^{P-1}(\beta+j)} .$$

Negative frequencies follow from $H(-\omega)=H^*(\omega)$. The bound covers neither rounding nor Laguerre error, and its proof fails if heat is deposited in one plane and read in another.

## Sensitivities

For a unit-determinant matrix with entries $a,b,c,e$, $Z=(aZ_b+b)/(cZ_b+e)$ and

$$\frac{dZ}{dZ_b}=\frac{ae-bc}{(cZ_b+e)^2}=\Big(\frac{f_{int}}{f_{top}}\Big)^2=\frac{4E}{F^2} .$$

A change below the film is thus weighted by the square of the flux fraction reaching it. From $Y^2=\kappa^2k^2+pC\kappa$ at fixed $C$,

$$\frac{\partial Z_b}{\partial\ln G}=-\frac1G,\qquad\frac{\partial Z_b}{\partial\ln\kappa}=-\frac{2\kappa^2k^2+pC\kappa}{2Y^3} .$$

The same quadrature and summation give $V_x=\partial V/\partial\ln x$, and differentiating $\ln R$ gives

$$S_x=\frac{\mathrm{Re}V_x}{\mathrm{Re}V}-\frac{\mathrm{Im}V_x}{\mathrm{Im}V}.$$

The remainder bound was proved for $V$, not for $V_x$. Finite differences of independently computed ratios agree with $S_\kappa$ and $S_G$ to $10^{-7}$ in absolute value.

## Independent evaluation

Write $h(t)$ as an inverse Laplace integral around the negative real axis and sum the pulses geometrically:

$$V=\frac1{2\pi i}\int H(p)\frac{e^{(p-i\omega_0)\tau}}{1-e^{(p-i\omega_0)T}}dp .$$

The contour may be moved as long as it crosses neither the singularities of $H$ nor the poles $p=i(\omega_0+m\omega_s)$. The parabola $p=(\omega_0/4)(1+iy)^2$ crosses the imaginary axis at $\pm i\omega_0/2$, inside the nearest poles. This checks the summation but shares the layer formula. A finite-volume solution in depth, summed over pulses mode by mode, checks the layer formula too: both signal channels agree within a relative $10^{-4}$ at 1 and 10 MHz, at delays of 0.1 and 3 ns.

## Worked example

Take $d=80$ nm, $k_1=150$ W/(m K), $C_1=2.5$ MJ/(m³ K), $G=100$ MW/(m² K), $\kappa=50$ W/(m K), $C=2$ MJ/(m³ K), $w_0=10$ µm, $w_1=5$ µm and $T=12.5$ ns. The modulated pulse energy is $Q=0.1$ nJ. These are round model parameters.

**Signal size.** Once heat has spread through the film, one pulse gives
$$\frac{2Q}{\pi W^2C_1d}=\frac{2\times10^{-10}}{\pi(1.25\times10^{-10})(0.2)}\approx2.5\ \text{K}$$
before loss to the substrate. The in-phase signal at 0.1 ns and 10 MHz is 2.49 K, which also includes cooling and the remains of earlier pulses.

**Convergence at 0.1 ns and 10 MHz.** Here $|1-z|=0.0503$ and $L=62$. With $N=1612$ terms per side, $\omega_N\approx8.1\times10^{11}$ s⁻¹, and the asymptotic law gives $|H|\approx0.29$ K/W. Dividing by $T$ and by $|V|=2.52\times10^{10}$ K/J gives $9.3\times10^{-4}$. The two end terms add to at most $2(9.3\times10^{-4})/0.0503=0.037$. With $\theta=\omega_s\tau$, $H$ has phase $\mp\pi/4$ on the two sides and $1/(1-z)$ has phase $\pi/2-\theta/2$, so the end terms have phases $\pi/4+N\theta-\theta/2$ and $-\pi/4-N\theta-\theta/2$, and the modulus of their sum is this maximum times $|\cos(N\theta+\pi/4)|$. For $N=1612$, $N\theta$ is 12.896 turns and the factor is 0.991, which reproduces the observed relative truncation error of 0.037; for other $N$ the error oscillates below a maximum that itself falls roughly as $N^{-1/2}$.

At nearly equal cost, stride one with $P=8$ leaves $2\times10^{-7}$. The first omitted term is $\Delta^8a_N/(1-z)^9$ with $N=1604$; for $a_m\propto m^{-1/2}$, $|\Delta^8a_N|\approx\frac12\cdot\frac32\cdots\frac{15}2\,|a_N|/N^8\approx7.9\times10^3|a_N|/N^8$, which gives about $10^{-13}$ of $|V|$ per side. The last kept term, $\ell=7$, can amplify rounding by $2^7/0.0503^8\approx3\times10^{12}$; multiplied by the term size $9.3\times10^{-4}$ and a relative rounding of $10^{-16}$, this is about $3\times10^{-7}$ per side, enough to allow the observed error. $P=8$ is past the best order for stride one: at the same cost the error is about $2\times10^{-9}$ for $P=3$, of order $10^{-11}$ for $P=5$, and then grows with $P$ through rounding, to about $10^{-3}$ at $P=10$. Striding gains the remaining digits and removes the need to tune $P$. Stride $L$ with $b=10$, $P=16$ agrees with the contour result to about $10^{-14}$; the bound for these settings is about $10^{-12}$ of $|V|$. Gaussian damping with $\sigma=5$ ps uses 3382 terms per side and has a relative bias of $2.7\times10^{-5}$, against a leading-order prediction of $2.5\times10^{-5}$.

**Sensitivities.** The entries are $R$, $S_\kappa$, $S_G$.

| $\tau$ (ns) | 10 MHz | 1 MHz |
|---|---|---|
| 0.1 | 6.56, 0.45, 0.16 | 3.49, 0.50, −0.03 |
| 1.0 | 3.77, 0.34, −0.09 | 2.69, 0.44, −0.21 |
| 3.0 | 1.81, 0.23, −0.28 | 1.84, 0.33, −0.31 |

At 10 MHz and 0.1 ns the in-phase log-derivative with respect to $\kappa$ is 0.0002 and the out-of-phase one is −0.448. Their difference is $S_\kappa=0.448$, so the information on $\kappa$ sits almost wholly in the out-of-phase channel. For $G$ the two are −0.046 and −0.205 at 0.1 ns, but −0.587 and −0.310 at 3 ns. Their difference changes sign, so $S_G$ passes through zero between 0.3 and 1 ns. A ratio measured near that delay says little about $G$.

At 1 MHz the $m=0$ term supplies the out-of-phase signal within 1%. At 10 MHz it supplies 117% at 0.1 ns and 89% at 3 ns; the other terms oppose it at the first of these delays and add to it at the second. The out-of-phase signal accordingly changes from −0.38 to −0.50 K, and treating it as a delay-independent normalization would be wrong here.

**Fit.** With Jacobian columns $S_\kappa,S_G$, Gauss–Newton steps in $\ln\kappa$ and $\ln G$ were applied to four noise-free ratios at 10 MHz. From $(35,70)$ the pair, in W/(m K) and MW/(m² K), goes to $(47.0,104.9)$, $(49.96,99.93)$ and then $(50.00,100.00)$. This shows local identifiability with the other parameters known, not accuracy with noisy data. For one ratio at 0.1 ns, with all else fixed, a 1% error in $R$ shifts $\kappa$ by about $1\%/0.448=2.2\%$.

## Limits of use

As $\tau\to0$, $h\approx2/(\pi W^2\sqrt{\pi C_1k_1t})$ diverges because the model pulse has no duration and is absorbed in a plane. Finite pulse length, optical depth and electron–phonon delay must be added at such times. Summing to high frequency evaluates the stated model accurately; it does not make Fourier's law valid there. When heat carriers travel distances comparable with the substrate penetration depth $\sqrt{2\kappa/(C\omega_0)}$ (0.89 µm at 10 MHz, 2.8 µm at 1 MHz) or the spot size, ballistic or hydrodynamic transport can matter. A fitted $\kappa$ is then an effective parameter that may depend on frequency and spot size. The remaining signals and bound comparisons are in the numerical output.

## Calculated quantities

```
film: d=80 nm, k1=150 W/(m K), C1=2.5 MJ/(m^3 K)
interface G=100 MW/(m^2 K); half-space kappa=50 W/(m K), C=2.0 MJ/(m^3 K)
spots: pump 10 um, probe 5 um; period T=12.5 ns; absorbed 0.1 nJ per pulse
film cooling time C1 d/G = 2.00 ns
film diffusion time d^2 C1/k1 = 0.107 ns
penetration depth at 10 MHz = 0.89 um
penetration depth at 1 MHz = 2.82 um
real-space check, relative difference = 4.0e-07
finite-volume check, largest relative difference = 9.4e-05
f0/MHz tau/ns  Vin/K    Vout/K   ratio   S_kappa   S_G
  10    0.1    2.4922   -0.3796   6.5646   0.4483   0.1594
  10    0.3    2.2805   -0.4035   5.6513   0.4150   0.0798
  10    1.0    1.7299   -0.4585   3.7732   0.3370  -0.0868
  10    3.0    0.9004   -0.4985   1.8061   0.2311  -0.2768
   1    0.1    3.4024   -0.9748   3.4904   0.5038  -0.0348
   1    0.3    3.1903   -0.9772   3.2649   0.4912  -0.0873
   1    1.0    2.6402   -0.9826   2.6869   0.4441  -0.2073
   1    3.0    1.8159   -0.9866   1.8405   0.3293  -0.3053
log-derivatives of Vin and Vout; share of m=0 term in Vout
f0/MHz tau/ns in_kappa out_kappa in_G out_G share
  10   0.1   0.0002  -0.4481  -0.0459  -0.2053  1.1742
  10   3.0  -0.1293  -0.3603  -0.5866  -0.3097  0.8942
   1   0.1  -0.1196  -0.6234  -0.0553  -0.0205  1.0068
   1   3.0  -0.2876  -0.6169  -0.3332  -0.0279  0.9947
convergence at tau=0.1 ns, f0=10 MHz: stride L=62, 1612 terms per side
|1-z| = 0.0503, |1-z^L| = 1.9998
relative error, plain truncation = 3.66e-02
relative error, Euler stride 1, P=8 = 2.02e-07
relative error, Euler stride L, P=16 = 8.8e-15
Gaussian damping sigma=5 ps, 3382 terms per side: relative bias 2.652e-05
predicted relative bias = 2.549e-05
2L plain terms per side, then P orders: relative error, bound
P= 2  1.01e-03  9.30e-02
P= 4  5.23e-05  4.64e-03
P= 8  2.02e-06  6.87e-05
P=12  9.43e-08  1.89e-06
sensitivity check, largest difference = 1.0e-07
fit at 10 MHz: iteration, kappa in W/(m K), G in MW/(m^2 K)
0   35.00000   70.00000
1   46.97053  104.85713
2   49.95502   99.92818
3   49.99999  100.00002
4   50.00000  100.00000
5   50.00000  100.00000
```
